**Sign of d33 from stiffness and piezoelectric stress constants**

The program tests $d_{33}=[(C_{11}+C_{12})e_{33}-2C_{12}e_{31}]/[(C_{11}-C_{12})(C_{11}+2C_{12})]$ for a stress-free crystal with cubic-like stiffness. Here $C_{ij}$ are stiffnesses at constant field, $e_{3j}$ are piezoelectric stress constants, and $d_{3j}$ are strains per unit field along axis 3. It finds the equilibrium of a plate at fixed voltage by Newton iteration and asserts that the part of the strain odd in the field agrees with the formulas for $d_{33}$ and $d_{31}$. It also asserts agreement with the charge produced by tension, the value of $e_{33}$ at which the sign changes, the response of a laterally clamped film, and the strain from electrode attraction. The output gives $d_{33}=+0.657$ pm/V for the free crystal and $-1.25$ pm/V for the clamped film. A trial value $e_{33}=-1.4$ C/m² makes the free coefficient negative, $-2.17$ pm/V. The remaining lines show the sensitivity to 10% changes in the constants and scales for comparing the piezoelectric strain in a 10 nm layer with electrode attraction, electrostriction and thermal expansion.

## Program and output

```python
"""
Result under test: a stress-free crystal with C11=C22=C33, C12=C13=C23 and
e31=e32 has
    d33 = ((C11+C12) e33 - 2 C12 e31) / ((C11-C12)(C11+2 C12)),
which is positive for C11=400, C12=150 GPa, e33=-0.5, e31=-1.3 C/m2.
A film with fixed lateral size has the thickness response e33/C11 instead.

Symbols: C = stiffness at constant field (GPa), e = proper piezoelectric
stress constants (C/m2), d = strain per field, s1,s2,s3 = normal strains,
field = voltage / unstrained thickness (V/nm), stress = tension along 3 (GPa).
In these units e*field is in GPa, and e/C is in nm/V = 1000 pm/V.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq

C11, C12 = 400.0, 150.0
E33, E31 = -0.5, -1.3
PM = 1000.0                      # nm/V to pm/V

# Rough device values
thickness_nm = 10.0
field_MV_cm = 0.5
coercive_MV_cm = 1.0
breakdown_MV_cm = 4.0
rel_permittivity = 30.0
expansion_per_K = 6e-6
field_dev = field_MV_cm * 0.1    # V/nm
eps = epsilon_0 * rel_permittivity * 1e9   # (C/m2)/(V/nm)

# ---- Enthalpy of a plate at fixed voltage, per unstrained volume ----
s1, s2, s3, F, T, c12, e33 = sp.symbols("s1 s2 s3 F T c12 e33")
strains = (s1, s2, s3)
enthalpy = (C11 * (s1**2 + s2**2 + s3**2) / 2
            + c12 * (s1*s2 + s2*s3 + s1*s3)
            - F * (E31 * (s1 + s2) + e33 * s3)
            - eps * F**2 / 2 * (1 + s1) * (1 + s2) / (1 + s3)
            - T * s3)
args = (s1, s2, s3, F, T, c12, e33)
gradient = sp.lambdify(args, [sp.diff(enthalpy, x) for x in strains])
hessian = sp.lambdify(args, [[sp.diff(enthalpy, x, y) for y in strains]
                             for x in strains])
charge = sp.lambdify(args, -sp.diff(enthalpy, F))


def equilibrium(field, stress=0.0, free=(0, 1, 2), lateral=0.0,
                c12_val=C12, e33_val=E33):
    """Newton search for zero force on the strains listed in free."""
    s = np.array([lateral, lateral, 0.0])
    idx = list(free)
    for _ in range(12):
        p = (*s, field, stress, c12_val, e33_val)
        g = np.array(gradient(*p), dtype=float)[idx]
        h = np.array(hessian(*p), dtype=float)[np.ix_(idx, idx)]
        s[idx] -= np.linalg.solve(h, g)
    return s


def odd_response(**kw):
    """Strain per field (pm/V) from the part odd in the field."""
    plus = equilibrium(field_dev, **kw)
    minus = equilibrium(-field_dev, **kw)
    return PM * (plus - minus) / (2 * field_dev)


# ---- Derived formulas ----
det = (C11 - C12) * (C11 + 2 * C12)
S11, S12 = (C11 + C12) / det, -C12 / det
young, poisson = 1 / S11, C12 / (C11 + C12)
term_33 = PM * E33 * S11
term_31 = PM * 2 * E31 * S12
d33 = term_33 + term_31
d31 = PM * (C11 * E31 - C12 * E33) / det
threshold = 2 * poisson * E31
d33_film = PM * E33 / C11
lateral_part = -2 * C12 / C11 * d31
release = PM * E33 / (2 * C12 * d31)

# ---- Converse effect, free crystal ----
numeric = odd_response()
assert np.allclose(numeric, [d31, d31, d33], rtol=1e-4)
assert d33 > 0 and abs(d33 - 0.66) < 0.005

# ---- Direct effect: charge under tension at zero voltage ----
tension = 0.1
s_pull = equilibrium(0.0, stress=tension)
d33_direct = PM * charge(*s_pull, 0.0, tension, C12, E33) / tension
assert abs(d33_direct - d33) < 1e-8
assert abs(s_pull[2] - tension / young) < 1e-12
assert abs(s_pull[0] + poisson * tension / young) < 1e-12

# ---- Sign threshold, and the role of the lateral coupling ----
root = brentq(lambda v: odd_response(e33_val=v)[2], -1.4, 0.0)
assert abs(root - threshold) < 1e-4
d33_uncoupled = odd_response(c12_val=0.0)[2]
assert d33_uncoupled < 0

# ---- Film with fixed lateral size, and partial release ----
film_numeric = odd_response(free=(2,))[2]
assert abs(film_numeric - d33_film) < 1e-4
assert abs(film_numeric + lateral_part - numeric[2]) < 1e-3


def partly_released(fraction):
    side = fraction * d31 / PM * field_dev
    up = equilibrium(field_dev, free=(2,), lateral=side)[2]
    down = equilibrium(-field_dev, free=(2,), lateral=-side)[2]
    return PM * (up - down) / (2 * field_dev)


assert abs(brentq(partly_released, 0.0, 1.0) - release) < 1e-3

# ---- Electrode attraction: the part of the strain even in the field ----
pressure = eps * field_dev**2 / 2
maxwell = -(S11 - 2 * S12) * pressure
even = (equilibrium(field_dev)[2] + equilibrium(-field_dev)[2]) / 2
assert abs(even / maxwell - 1) < 1e-2

# ---- Sensitivity to the constants ----
stiff_range = []
for k in itertools.product((0.9, 1.1), repeat=6):
    a, b, c = C11 * k[0], C11 * k[1], C11 * k[2]
    ab, ac, bc = C12 * k[3], C12 * k[4], C12 * k[5]
    mat = np.array([[a, ab, ac], [ab, b, bc], [ac, bc, c]])
    assert np.linalg.eigvalsh(mat).min() > 0
    stiff_range.append(PM * np.linalg.solve(mat, [E31, E31, E33])[2])
piezo_range = [term_33 * p + term_31 * q
               for p in (0.9, 1.1) for q in (0.9, 1.1)]
trial_e33 = -1.4
d33_trial = odd_response(e33_val=trial_e33)[2]

# ---- Device numbers ----
strain = d33 / PM * field_dev
induced_P = (eps - epsilon_0 * 1e9) * field_dev
Q_equal = strain / induced_P**2

print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa")
print(f"e33, e31=e32: {E33:.1f}, {E31:.1f} C/m2")
print(f"C11-C12, C11+2C12: {C11-C12:.0f}, {C11+2*C12:.0f} GPa")
print(f"Product of these two: {det:.0f} GPa^2")
print(f"S11, S12: {1e3*S11:.4f}, {1e3*S12:.4f} 1/TPa")
print(f"Young modulus: {young:.1f} GPa; Poisson ratio: {poisson:.4f}")
print(f"e33*S11: {term_33:.3f} pm/V")
print(f"2*e31*S12: {term_31:.3f} pm/V")
print(f"d33 formula: {d33:.4f} pm/V")
print(f"d33 from plate equilibrium: {numeric[2]:.4f} pm/V")
print(f"d33 from charge under tension: {d33_direct:.4f} pm/V")
print(f"d31 formula: {d31:.4f} pm/V")
print(f"d31 from plate equilibrium: {numeric[0]:.4f} pm/V")
print(f"e33 where d33=0, formula: {threshold:.4f} C/m2")
print(f"e33 where d33=0, root search: {root:.4f} C/m2")
print(f"d33 if C12 were 0: {d33_uncoupled:.3f} pm/V")
print(f"Laterally clamped film, e33/C11: {d33_film:.3f} pm/V")
print(f"Part from lateral contraction: {lateral_part:.3f} pm/V")
print(f"Released fraction at sign change: {release:.3f}")
print(f"d33 for trial e33={trial_e33:.1f} C/m2: {d33_trial:.2f} pm/V")
print(f"d33 range, six C each +-10%: {min(stiff_range):.2f} to "
      f"{max(stiff_range):.2f} pm/V")
print(f"d33 range, e33 and e31 each +-10%: {min(piezo_range):.2f} to "
      f"{max(piezo_range):.2f} pm/V")
print(f"Layer thickness: {thickness_nm:.0f} nm")
print(f"Field: {field_MV_cm:.1f} MV/cm")
print(f"Voltage: {field_dev*thickness_nm:.2f} V")
print(f"Rough coercive field: {coercive_MV_cm:.0f} MV/cm")
print(f"Rough breakdown field: {breakdown_MV_cm:.0f} MV/cm")
print(f"Free thickness strain, piezoelectric part: {strain:.2e}")
print(f"Free thickness change, piezoelectric part: {1e3*strain*thickness_nm:.3f} pm")
print(f"Clamped thickness change, piezoelectric part: "
      f"{d33_film*field_dev*thickness_nm:.3f} pm")
print(f"Rough relative permittivity: {rel_permittivity:.0f}")
print(f"Electrode pressure: {1e3*pressure:.3f} MPa")
print(f"Maxwell strain, formula: {maxwell:.2e}")
print(f"Maxwell strain, even part: {even:.2e}")
print(f"Maxwell/piezoelectric strain: {100*abs(maxwell)/strain:.1f} %")
print(f"Field-induced polarization: {100*induced_P:.2f} uC/cm2")
print(f"Electrostriction Q for equal strain from induced polarization alone: {Q_equal:.2f} m^4/C^2")
print(f"Rough thermal expansion: {expansion_per_K:.0e} 1/K")
print(f"Temperature rise for equal thickness strain: "
      f"{strain/expansion_per_K:.1f} K")
print("tests ok")
```

It prints:

```
C11, C12: 400, 150 GPa
e33, e31=e32: -0.5, -1.3 C/m2
C11-C12, C11+2C12: 250, 700 GPa
Product of these two: 175000 GPa^2
S11, S12: 3.1429, -0.8571 1/TPa
Young modulus: 318.2 GPa; Poisson ratio: 0.2727
e33*S11: -1.571 pm/V
2*e31*S12: 2.229 pm/V
d33 formula: 0.6571 pm/V
d33 from plate equilibrium: 0.6572 pm/V
d33 from charge under tension: 0.6571 pm/V
d31 formula: -2.5429 pm/V
d31 from plate equilibrium: -2.5429 pm/V
e33 where d33=0, formula: -0.7091 C/m2
e33 where d33=0, root search: -0.7091 C/m2
d33 if C12 were 0: -1.250 pm/V
Laterally clamped film, e33/C11: -1.250 pm/V
Part from lateral contraction: 1.907 pm/V
Released fraction at sign change: 0.655
d33 for trial e33=-1.4 C/m2: -2.17 pm/V
d33 range, six C each +-10%: 0.21 to 1.47 pm/V
d33 range, e33 and e31 each +-10%: 0.28 to 1.04 pm/V
Layer thickness: 10 nm
Field: 0.5 MV/cm
Voltage: 0.50 V
Rough coercive field: 1 MV/cm
Rough breakdown field: 4 MV/cm
Free thickness strain, piezoelectric part: 3.29e-05
Free thickness change, piezoelectric part: 0.329 pm
Clamped thickness change, piezoelectric part: -0.625 pm
Rough relative permittivity: 30
Electrode pressure: 0.332 MPa
Maxwell strain, formula: -1.61e-06
Maxwell strain, even part: -1.61e-06
Maxwell/piezoelectric strain: 4.9 %
Field-induced polarization: 1.28 uC/cm2
Electrostriction Q for equal strain from induced polarization alone: 0.20 m^4/C^2
Rough thermal expansion: 6e-06 1/K
Temperature rise for equal thickness strain: 5.5 K
tests ok
```
